**Positivity and sum rules of the off-diagonal spectral function**

The zero-temperature fermionic spectral matrix A_ij(ω) is Hermitian and positive semidefinite, although its off-diagonal elements can be negative or complex. Here i and j label orbitals, G is the retarded Green's function, h is the one-electron matrix, S is the overlap matrix and η is the Lorentzian half width. The program asserts that the closed-form poles and weights of the Hubbard dimer agree with exact diagonalization, and that the off-diagonal weights sum to zero with first moment −t, where −t is the hopping matrix element. For an interacting three-site ring with magnetic flux, it compares the Lehmann sum with a Fourier transform of step-by-step time propagation, and asserts positivity, the pairwise bound and the sum rule. It also asserts that taking −Im G_ij/π element by element fails for this ring and violates the bound far from the poles. For H2 in the STO-3G basis, it asserts that the integrated spectral matrix is the identity for orthogonalised orbitals, S for atomic orbitals and S⁻¹ for their duals. The output shows off-diagonal peaks of both signs in the dimer and in H2, and a ratio |A12|/√(A11 A22) that approaches one at an isolated dimer pole as η decreases.

## Check in Python

```python
"""
Result under test: the fermionic spectral matrix at zero temperature,
  A_ij(w) = sum_n <0|c_i|n><n|c_j^+|0> delta(w - E_n + E_0)
          + sum_m <0|c_j^+|m><m|c_i|0> delta(w - E_0 + E_m),
is Hermitian and positive semidefinite. Off-diagonal elements can be negative
or complex, obey |A_ij|^2 <= A_ii A_jj after broadening, and integrate to zero
in an orthonormal basis (to the overlap S_ij in a nonorthogonal one).
|0>: ground state with one up and one down electron; n, m: states with one
up electron more or less; c_i: annihilator of an up electron in orbital i;
h: one-electron matrix; v[p,q,r,s] = (pq|rs): repulsion integrals;
eta: Lorentzian half width. Model energies are in eV, with hbar = 1.
"""
from functools import reduce
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import simpson
from scipy.linalg import expm
from pyscf import gto, fci


def annihilators(n_modes):
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    parity = np.diag([1.0, -1.0])
    return [reduce(np.kron, [parity] * k + [lower]
                   + [np.eye(2)] * (n_modes - k - 1)) for k in range(n_modes)]


class System:
    """Full Fock-space Hamiltonian and its two-electron ground state."""

    def __init__(self, h, v):
        m = len(h)
        modes = annihilators(2 * m)
        self.up, self.down = modes[:m], modes[m:]
        self.H = np.zeros((4**m, 4**m), complex)
        spins = (self.up, self.down)
        for a in spins:
            for p in range(m):
                for q in range(m):
                    self.H += h[p, q] * a[p].T @ a[q]
        for p, q, r, s in np.argwhere(abs(v) > 1e-14):
            for a in spins:
                for b in spins:
                    self.H += 0.5 * v[p, q, r, s] * (
                        a[p].T @ b[r].T @ b[s] @ a[q])
        self.n_up = np.rint(np.diag(sum(a.T @ a for a in self.up)))
        self.n_down = np.rint(np.diag(sum(a.T @ a for a in self.down)))
        energies, vectors = self.states(1, 1)
        self.E0, self.psi = energies[0], vectors[:, 0]
        # the ground state must be unique among all two-electron states
        assert energies[1] - self.E0 > 1e-3
        assert self.states(2, 0)[0][0] - self.E0 > 1e-3

    def states(self, n_up, n_down):
        idx = np.flatnonzero((self.n_up == n_up) & (self.n_down == n_down))
        energies, x = np.linalg.eigh(self.H[np.ix_(idx, idx)])
        full = np.zeros((len(self.H), len(idx)), complex)
        full[idx] = x
        return energies, full

    def legs(self, ops):
        added = np.column_stack([a.conj().T @ self.psi for a in ops])
        removed = np.column_stack([a @ self.psi for a in ops])
        return added, removed


def lehmann(system, ops):
    """Pole energies, weight matrices and removal flags, sorted by energy."""
    added, removed = system.legs(ops)
    poles = []
    energies, vectors = system.states(2, 1)
    for e, x in zip(energies, (vectors.conj().T @ added)):
        poles.append((e - system.E0, np.outer(x.conj(), x), False))
    energies, vectors = system.states(0, 1)
    for e, y in zip(energies, (vectors.conj().T @ removed)):
        poles.append((system.E0 - e, np.outer(y, y.conj()), True))
    poles.sort(key=lambda pole: pole[0])
    return (np.array([p[0] for p in poles]), np.array([p[1] for p in poles]),
            np.array([p[2] for p in poles]))


def green(system, ops, z):
    """Retarded Green's function from linear solves, without eigenstates."""
    added, removed = system.legs(ops)
    one = np.eye(len(system.H))
    plus = added.conj().T @ np.linalg.solve(
        (z + system.E0) * one - system.H, added)
    minus = removed.conj().T @ np.linalg.solve(
        (z - system.E0) * one + system.H, removed)
    return plus + minus.T


def spectral(system, ops, w, eta):
    g = green(system, ops, w + 1j * eta)
    return 1j / (2 * np.pi) * (g - g.conj().T)


def whole_line_integral(system, ops, eta, centre, scale, n):
    """Integral over all energies using w = centre + scale*tan(x)."""
    x = (np.arange(n) + 0.5) * np.pi / n - np.pi / 2
    return sum(spectral(system, ops, centre + scale * np.tan(u), eta)
               * scale / np.cos(u)**2 for u in x) * np.pi / n


def hubbard(m, U):
    v = np.zeros((m, m, m, m))
    for i in range(m):
        v[i, i, i, i] = U
    return v


# ---------------- Hubbard dimer: closed form against diagonalization -------
t, U, eta = 1.0, 4.0, 0.2
dimer = System(np.array([[0.0, -t], [-t, 0.0]]), hubbard(2, U))
energy, weight, removal = lehmann(dimer, dimer.up)
R = np.sqrt(16 * t**2 + U**2)
E0 = (U - R) / 2
alpha2 = (1 + 4 * t / R) / 2
beta2 = 1 - alpha2
assert abs(E0 - dimer.E0) < 1e-10
formula = sorted([(E0 + t, alpha2 / 2), (E0 - t, -beta2 / 2),
                  (U - t - E0, -alpha2 / 2), (U + t - E0, beta2 / 2)])
assert np.allclose(energy, [f[0] for f in formula], atol=1e-10)
assert np.allclose(weight[:, 0, 1], [f[1] for f in formula], atol=1e-10)
bond_order = np.vdot(dimer.psi, dimer.up[1].T @ dimer.up[0] @ dimer.psi).real
assert abs(weight[removal, 0, 1].sum() - bond_order) < 1e-10
assert abs(bond_order - 2 * t / R) < 1e-10
moment = (energy * weight[:, 0, 1]).sum().real
assert abs(moment + t) < 1e-10
total = whole_line_integral(dimer, dimer.up, eta, U / 2, 3.0, 1000)
assert np.allclose(total, np.eye(2), atol=1e-8)

print("HUBBARD DIMER, two electrons")
print(f"hopping t = {t:.2f} eV, repulsion U = {U:.2f} eV")
print(f"R = {R:.4f} eV, ground energy E0 = {E0:.4f} eV")
print(f"alpha^2 = {alpha2:.4f}, beta^2 = {beta2:.4f}")
for e, w, r in zip(energy, weight, removal):
    kind = "removal " if r else "addition"
    print(f"{kind} pole {e:8.4f} eV: W11 = {w[0, 0].real:.4f}, "
          f"W12 = {w[0, 1].real:+.4f}")
print(f"removal part of integral A12 (bond order per spin) = {bond_order:.4f}")
print(f"removal part of integral A11 = {weight[removal, 0, 0].sum().real:.4f}")
print(f"first moment of A12 = {moment:.4f} eV")
print(f"integral of broadened A11 = {total[0, 0].real:.6f}")
print(f"|integral of broadened A12| = {abs(total[0, 1]):.1e}")
print(f"broadening eta = {eta:.2f} eV; values in 1/eV:")
for w in sorted(list(energy) + [U / 2]):
    a = spectral(dimer, dimer.up, w, eta)
    # real weights: elementwise imaginary part must agree here
    g = green(dimer, dimer.up, w + 1j * eta)
    assert np.allclose(a, -g.imag / np.pi, atol=1e-10)
    assert abs(a[0, 1]) <= np.sqrt((a[0, 0] * a[1, 1]).real) + 1e-12
    print(f"  w = {w:7.4f} eV: A11 = {a[0, 0].real:.4f}, "
          f"A12 = {a[0, 1].real:+.4f}")
main_pole = E0 + t
saturation = []
for width in (eta, 0.001):
    a = spectral(dimer, dimer.up, main_pole, width)
    saturation.append(abs(a[0, 1]) / np.sqrt((a[0, 0] * a[1, 1]).real))
    print(f"|A12|/sqrt(A11 A22) at {main_pole:.4f} eV, "
          f"eta = {width:.3f} eV: {saturation[-1]:.7f}")
assert saturation[0] < 0.999 and 0 < 1 - saturation[1] < 1e-6

# ---------------- interacting ring with flux: complex off-diagonals --------
site, U3, flux, eta3 = np.array([0.0, 0.3, 0.6]), 3.0, np.pi / 2, 0.3
h3 = np.diag(site).astype(complex)
for i in range(3):
    j = (i + 1) % 3
    h3[i, j] = -t * np.exp(1j * flux / 3)
    h3[j, i] = h3[i, j].conj()
ring = System(h3, hubbard(3, U3))
energy3, weight3, removal3 = lehmann(ring, ring.up)

# definition in time: step-by-step propagation, then Fourier quadrature
dt, n_steps = 0.01, 8000
times = dt * np.arange(n_steps + 1)
added, removed = ring.legs(ring.up)
forward = expm(-1j * ring.H * dt)
backward = forward.conj().T
ket_a, ket_r = added.copy(), removed.copy()
g_time = np.empty((n_steps + 1, 3, 3), complex)
for k, time in enumerate(times):
    phase = np.exp(1j * ring.E0 * time)
    g_time[k] = -1j * (phase * (added.conj().T @ ket_a)
                       + phase.conj() * (removed.conj().T @ ket_r).T)
    ket_a, ket_r = forward @ ket_a, backward @ ket_r
time_error = 0.0
for w in (-3.0, -1.0, 0.5, 2.0, 4.0):
    factor = np.exp((1j * w - eta3) * times)[:, None, None]
    g = simpson(factor * g_time, x=times, axis=0)
    a_time = 1j / (2 * np.pi) * (g - g.conj().T)
    lorentz = eta3 / np.pi / ((w - energy3)**2 + eta3**2)
    a_sum = np.einsum("k,kij->ij", lorentz, weight3)
    time_error = max(time_error, abs(a_time - a_sum).max())
    assert np.linalg.eigvalsh(a_time)[0] > -1e-5
assert time_error < 1e-5

grid = np.linspace(-8.0, 12.0, 401)
A = np.array([spectral(ring, ring.up, w, eta3) for w in grid])
lowest = np.linalg.eigvalsh(A)[:, 0].min()
assert lowest > -1e-12
ratio = 0.0
for i, j in ((0, 1), (0, 2), (1, 2)):
    r = abs(A[:, i, j]) / np.sqrt((A[:, i, i] * A[:, j, j]).real)
    ratio = max(ratio, r.max())
assert ratio <= 1 + 1e-10
for angle in np.pi / 4 * np.arange(4):
    part = (np.exp(1j * angle) * A[:, 0, 1]).real
    assert part.max() > 1e-4 and part.min() < -1e-4
total3 = whole_line_integral(ring, ring.up, eta3, 2.0, 4.0, 1600)
assert np.allclose(total3, np.eye(3), atol=1e-8)
moment3 = np.einsum("k,kij->ij", energy3, weight3)
assert abs(moment3[0, 1] - h3[0, 1]) < 1e-10
rho12 = np.vdot(ring.psi, ring.up[1].T @ ring.up[0] @ ring.psi)
assert abs(weight3[removal3, 0, 1].sum() - rho12) < 1e-10

# off-diagonal element as a difference of ordinary, nonnegative spectra
def orbital_spectrum(second, w):
    """Spectrum of the orbital (phi_1 + second*phi_2)/sqrt(2)."""
    d = (ring.up[0] + np.conj(second) * ring.up[1]) / np.sqrt(2)
    return spectral(ring, [d], w, eta3)[0, 0].real


for w in (-2.0, 0.0, 1.5, 4.0):
    a12 = spectral(ring, ring.up, w, eta3)[0, 1]
    real_part = (orbital_spectrum(1, w) - orbital_spectrum(-1, w)) / 2
    imag_part = (orbital_spectrum(-1j, w) - orbital_spectrum(1j, w)) / 2
    assert abs(a12 - real_part - 1j * imag_part) < 1e-10

# elementwise imaginary part: wrong for complex weights
wrong = np.array([-green(ring, ring.up, w + 1j * eta3).imag / np.pi
                  for w in grid])
mismatch = abs(wrong[:, 0, 1] - A[:, 0, 1]).max()
asymmetry = abs(wrong[:, 0, 1] - wrong[:, 1, 0]).max()
assert mismatch > 0.01 and asymmetry > 0.01
far = -green(ring, ring.up, -2000.0 + 1j * eta3).imag / np.pi
far_ratio = abs(far[0, 1]) / np.sqrt(far[0, 0] * far[1, 1])
far_limit = abs(h3[0, 1].imag) / eta3
assert far_ratio > 1 and abs(far_ratio / far_limit - 1) < 0.01

print("THREE-SITE RING WITH FLUX, two electrons")
print("site energies (eV):", ", ".join(f"{x:.2f}" for x in site))
print(f"|hopping| = {t:.2f} eV, U = {U3:.2f} eV, eta = {eta3:.2f} eV")
print(f"flux phase = {flux:.4f} rad")
print(f"h12 = {h3[0, 1].real:.4f} {h3[0, 1].imag:+.4f}i eV")
print(f"Re A12 range: {A[:, 0, 1].real.min():.4f} to "
      f"{A[:, 0, 1].real.max():.4f} 1/eV")
print(f"Im A12 range: {A[:, 0, 1].imag.min():.4f} to "
      f"{A[:, 0, 1].imag.max():.4f} 1/eV")
print(f"lowest eigenvalue of A on grid = {lowest:.2e} 1/eV")
print(f"largest |Aij|/sqrt(Aii Ajj) on grid = {ratio:.5f}")
print(f"|integral of A12| = {abs(total3[0, 1]):.1e}")
print(f"time route minus Lehmann sum, max = {time_error:.1e} 1/eV")
print(f"max |-Im G12/pi - A12| = {mismatch:.4f} 1/eV")
print(f"bound ratio of -Im G/pi at w = -2000 eV: {far_ratio:.4f}")
print(f"its limit |Im h12|/eta = {far_limit:.4f}")

# ---------------- degenerate pole, and pairwise bounds are not enough ------
level, orbital = np.linalg.eigh(-t * (np.ones((3, 3)) - np.eye(3)))
assert abs(level[1] - level[2]) < 1e-10 and level[1] - level[0] > 1
pair = orbital[:, 1:] @ orbital[:, 1:].T
pair_ratio = abs(pair[0, 1]) / np.sqrt(pair[0, 0] * pair[1, 1])
assert abs(pair_ratio - 0.5) < 1e-10
off = -0.9
trial = (1 - off) * np.eye(3) + off * np.ones((3, 3))
trial_lowest = np.linalg.eigvalsh(trial)[0]
assert abs(off) < 1 and trial_lowest < 0
print("FREE RING WITHOUT FLUX, degenerate level")
print(f"level {level[1]:.4f} eV: W11 = {pair[0, 0]:.4f}, "
      f"W12 = {pair[0, 1]:.4f}, ratio = {pair_ratio:.4f}")
print(f"3x3 trial, diagonal 1, off-diagonal {off:.1f}: "
      f"lowest eigenvalue {trial_lowest:.4f}")

# ---------------- H2, full CI in STO-3G: nonorthogonal orbitals ------------
hartree = physical_constants["Hartree energy in eV"][0]
bohr = physical_constants["Bohr radius"][0] * 1e10
distance = 0.80
mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, distance / bohr)]],
            unit="Bohr", basis="sto-3g", verbose=0)
S = mol.intor("int1e_ovlp")
s_val, s_vec = np.linalg.eigh(S)
root = (s_vec * np.sqrt(s_val)) @ s_vec.T
inverse_root = (s_vec / np.sqrt(s_val)) @ s_vec.T
core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
h_mol = inverse_root @ core @ inverse_root
v_mol = np.einsum("abcd,ap,bq,cr,ds->pqrs",
                  mol.intor("int2e").reshape(2, 2, 2, 2),
                  inverse_root, inverse_root, inverse_root, inverse_root)
h2 = System(h_mol, v_mol)
e_fci = fci.direct_spin1.kernel(h_mol, v_mol, 2, (1, 1))[0]
assert abs(e_fci - h2.E0) < 1e-8


def transformed(matrix):
    return [sum(matrix[i, p] * h2.up[p] for p in range(2)) for i in range(2)]


e_h2, w_orth, rem_h2 = lehmann(h2, h2.up)
_, w_atomic, _ = lehmann(h2, transformed(root))
_, w_dual, _ = lehmann(h2, transformed(inverse_root))
overlap = S[0, 1]
assert np.allclose(w_orth.sum(0), np.eye(2), atol=1e-9)
assert np.allclose(w_atomic.sum(0), S, atol=1e-9)
assert np.allclose(w_dual.sum(0), np.linalg.inv(S), atol=1e-9)
assert abs(w_dual[:, 0, 1].sum() + overlap / (1 - overlap**2)) < 1e-9
for wo, wa in zip(w_orth[:, 0, 1].real, w_atomic[:, 0, 1].real):
    # bonding poles scale with 1+S12, antibonding poles with 1-S12
    assert abs(wa - wo * (1 + np.sign(wo) * overlap)) < 1e-9
assert w_atomic[:, 0, 1].real.min() < -0.01
for ops in (transformed(root), transformed(inverse_root)):
    for w in np.linspace(-2.0, 2.0, 41):
        assert np.linalg.eigvalsh(spectral(h2, ops, w, 0.02))[0] > -1e-12

print("H2, full CI, STO-3G")
print(f"distance = {distance:.2f} angstrom, overlap S12 = {overlap:.4f}")
for e, wo, wa, r in zip(e_h2, w_orth, w_atomic, rem_h2):
    kind = "removal " if r else "addition"
    print(f"{kind} {e * hartree:8.3f} eV: W12 orthogonalised "
          f"{wo[0, 1].real:+.4f}, atomic {wa[0, 1].real:+.4f}")
top = e_h2[rem_h2].max()
print(f"highest removal energy = {top * hartree:.3f} eV = {top:.5f} hartree")
print(f"|sum W12|, orthogonalised = {abs(w_orth[:, 0, 1].sum()):.1e}")
print(f"sum W12, atomic = {w_atomic[:, 0, 1].sum().real:.4f}")
print(f"sum W12, dual = {w_dual[:, 0, 1].sum().real:.4f}")
print("checks complete")
```

Printed output:

```
HUBBARD DIMER, two electrons
hopping t = 1.00 eV, repulsion U = 4.00 eV
R = 5.6569 eV, ground energy E0 = -0.8284 eV
alpha^2 = 0.8536, beta^2 = 0.1464
removal  pole  -1.8284 eV: W11 = 0.0732, W12 = -0.0732
removal  pole   0.1716 eV: W11 = 0.4268, W12 = +0.4268
addition pole   3.8284 eV: W11 = 0.4268, W12 = -0.4268
addition pole   5.8284 eV: W11 = 0.0732, W12 = +0.0732
removal part of integral A12 (bond order per spin) = 0.3536
removal part of integral A11 = 0.5000
first moment of A12 = -1.0000 eV
integral of broadened A11 = 1.000000
|integral of broadened A12| = 1.6e-16
broadening eta = 0.20 eV; values in 1/eV:
  w = -1.8284 eV: A11 = 0.1242, A12 = -0.1106
  w =  0.1716 eV: A11 = 0.6826, A12 = +0.6762
  w =  2.0000 eV: A11 = 0.0167, A12 = +0.0000
  w =  3.8284 eV: A11 = 0.6826, A12 = -0.6762
  w =  5.8284 eV: A11 = 0.1242, A12 = +0.1106
|A12|/sqrt(A11 A22) at 0.1716 eV, eta = 0.200 eV: 0.9906836
|A12|/sqrt(A11 A22) at 0.1716 eV, eta = 0.001 eV: 0.9999998
THREE-SITE RING WITH FLUX, two electrons
site energies (eV): 0.00, 0.30, 0.60
|hopping| = 1.00 eV, U = 3.00 eV, eta = 0.30 eV
flux phase = 1.5708 rad
h12 = -0.8660 -0.5000i eV
Re A12 range: -0.1963 to 0.3507 1/eV
Im A12 range: -0.1549 to 0.2405 1/eV
lowest eigenvalue of A on grid = 6.83e-04 1/eV
largest |Aij|/sqrt(Aii Ajj) on grid = 0.95861
|integral of A12| = 2.6e-16
time route minus Lehmann sum, max = 3.8e-10 1/eV
max |-Im G12/pi - A12| = 0.2538 1/eV
bound ratio of -Im G/pi at w = -2000 eV: 1.6661
its limit |Im h12|/eta = 1.6667
FREE RING WITHOUT FLUX, degenerate level
level 1.0000 eV: W11 = 0.6667, W12 = -0.3333, ratio = 0.5000
3x3 trial, diagonal 1, off-diagonal -0.9: lowest eigenvalue -0.8000
H2, full CI, STO-3G
distance = 0.80 angstrom, overlap S12 = 0.6208
removal   -34.993 eV: W12 orthogonalised -0.0078, atomic -0.0030
removal   -15.723 eV: W12 orthogonalised +0.4922, atomic +0.7977
addition   17.304 eV: W12 orthogonalised -0.4922, atomic -0.1866
addition   37.213 eV: W12 orthogonalised +0.0078, atomic +0.0127
highest removal energy = -15.723 eV = -0.57779 hartree
|sum W12|, orthogonalised = 1.7e-16
sum W12, atomic = 0.6208
sum W12, dual = -1.0101
checks complete
```
